## Appendix: The linear-charge assumption in midpoint linearisation

The midpoint current formula for a long-channel MOSFET assumes that the inversion charge is a linear function of surface potential between source and drain. Dropping this assumption adds a term cubic in the potential difference along the channel. The term is derived here and evaluated for a model silicon passive-mixer switch near $V_{DS}=0$.

### Premises and conventions

The device is an n-channel transistor with uniform body doping, constant mobility $\mu$, width $W$ and length $L$. The current is quasi-static and the same at every position $y$ along the channel. All potentials refer to the neutral body, and $I_D$ is positive from drain to source. The surface potential is $\psi_0>0$ at the source end and $\psi_L>0$ at the drain end, with

$$D=\psi_L-\psi_0,\qquad \psi_m=\tfrac12(\psi_0+\psi_L).$$

In the gradual-channel, charge-sheet description, the magnitude of the inversion charge per area is

$$q(\psi)=|Q_i|=C_{ox}\left(V_G-\psi-\gamma\sqrt{\psi}\right),$$

where $V_G$ is the gate-body voltage minus the flat-band voltage, $C_{ox}$ the oxide capacitance per area and $\gamma$ the body coefficient. With the Einstein relation and $\phi_t=k_BT/e$, drift and diffusion give

$$I_D=\mu W\left(q\frac{d\psi}{dy}-\phi_t\frac{dq}{dy}\right).$$

Integration over the channel yields

$$\frac{I_DL}{\mu W}=\int_{\psi_0}^{\psi_L}q\,d\psi+\phi_t\,[q(\psi_0)-q(\psi_L)].$$

### Where the assumption enters

Let $s=\psi-\psi_m$ and $\alpha_m=1+\gamma/(2\sqrt{\psi_m})$. Expansion about the midpoint gives

$$\frac{q}{C_{ox}}=\frac{q(\psi_m)}{C_{ox}}-\alpha_m s+\frac{\gamma s^2}{8\psi_m^{3/2}}-\frac{\gamma s^3}{16\psi_m^{5/2}}+\dots$$

The assumption keeps the first two terms. It acts on both the drift integral and the difference of end charges in the diffusion term. Over the symmetric interval $-D/2\le s\le D/2$, the linear term integrates to zero, so

$$I_D\approx\mu\frac WL D\left[q(\psi_m)+\alpha_mC_{ox}\phi_t\right].$$

### First correction

The quadratic term of $q$ contributes to drift. Since $\int_{-D/2}^{D/2}s^2ds=D^3/12$, its contribution is $\gamma C_{ox}D^3/(96\psi_m^{3/2})$. It cancels from the end-charge difference, where the cubic term of $q$ contributes $\gamma C_{ox}\phi_tD^3/(64\psi_m^{5/2})$. The sum is

$$\Delta_3=\frac{\gamma C_{ox}D^3}{96\psi_m^{3/2}}\left(1+\frac{3\phi_t}{2\psi_m}\right),$$

and the corrected current is

$$I_D=\mu\frac WL\left\{D\left[q(\psi_m)+\alpha_mC_{ox}\phi_t\right]+\Delta_3+O(D^5)\right\}.$$

Without expansion, the omitted quantity is

$$\begin{aligned}\Delta={}&\gamma C_{ox}\left[D\sqrt{\psi_m}-\tfrac23\left(\psi_L^{3/2}-\psi_0^{3/2}\right)\right]\\&+\gamma C_{ox}\phi_t\left[\sqrt{\psi_L}-\sqrt{\psi_0}-\frac{D}{2\sqrt{\psi_m}}\right].\end{aligned}$$

Both $q$ and $-dq/d\psi$ are convex functions of $\psi$. Their averages over the interval therefore exceed their midpoint values, and $\Delta$ has the sign of $D$: the linearised formula underestimates the current magnitude.

### Size in the mixer switch

The model switch is held on at 300 K. Its assumed parameters are an oxide thickness of 5 nm, an oxide dielectric constant of 3.9, an acceptor density of 3 × 10¹⁷ cm⁻³, and $V_G=$ 3 V. Silicon has a static dielectric constant $\varepsilon_s$ of 11.7 at 300 K (compiled value, Ioffe Institute). With $\gamma=\sqrt{2e\varepsilon_s\varepsilon_0N_A}/C_{ox}$, the body coefficient is 0.457 V$^{1/2}$.

The end potentials follow from the charge balance with Boltzmann electrons,

$$(V_G-\psi)^2=\gamma^2\left[\psi+\phi_t\exp\left(\frac{\psi-\phi_B-V}{\phi_t}\right)\right].$$

Here $\phi_B$, twice the bulk Fermi potential, is assumed to be 0.9 V. The channel voltage $V$ equals the source-body or drain-body voltage at the respective end. The two terminals are driven symmetrically about 0.3 V, so $V=$ 0.3 V $\mp V_{DS}/2$.

The last two columns give $\Delta_3$ and $\Delta$ divided by the linearised quantity $D[q(\psi_m)+\alpha_mC_{ox}\phi_t]$, in parts per million.

| $V_{DS}$ (V) | $D$ (V) | $\psi_m$ (V) | Cubic correction (ppm) | Full correction (ppm) |
|---:|---:|---:|---:|---:|
| 0.1 | 0.0964 | 1.36 | 25.2 | 25.2 |
| 0.2 | 0.193 | 1.36 | 101 | 101 |
| 0.4 | 0.385 | 1.36 | 403 | 405 |

In the last row, the cubic term falls short of the full correction by 0.39 %. In the middle row, the diffusion part of $\Delta_3$ is 2.9 % of its drift part.

Exchanging source and drain reverses $D$ and preserves $\psi_m$. The current and its correction both change sign, so the tabulated ratios also hold for negative $V_{DS}$. At fixed $\psi_m$, the correction leaves the slope $dI_D/dD$ at the zero crossing unchanged, but changes the third derivative from zero to $6(\mu W/L)\Delta_3/D^3$.

For a waveform $D=A\sin\theta$ at fixed $\psi_m$, the linearised current has no third harmonic. Since $\sin^3\theta=(3\sin\theta-\sin3\theta)/4$, the cubic correction produces one whose amplitude, relative to the linearised current, is one quarter of the cubic ratio at $D=A$. With $A$ and $\psi_m$ taken from the middle row, its level is −92.0 dB. This is the distortion that the linear-charge assumption removes from the model switch under these conditions.